# The Equal-Time Commutator of A and E as a Transverse Delta Function: test program

```python
"""
Result under test (Coulomb gauge, free field, E = -dA/dt, equal times):
    [A_i(x), E_j(x')] = -(i hbar/eps0) deltaT_ij(r),   r = x - x',
    deltaT_ij(r) = integral d3k/(2 pi)^3 (delta_ij - k_i k_j/k^2) exp(i k.r)
                 = (2/3) delta_ij delta(r)
                   + (3 r_i r_j/r^2 - delta_ij)/(4 pi r^3),
where the last term is integrated outside a small ball, radius -> 0.

Symbols: G = normalized Gaussian of standard deviation s per axis,
D_ij(R) = deltaT_ij smeared with G, at separation R,
Q(R) = fraction of G inside radius R, a = width of each field average.
Lengths are in units of s unless a unit is stated.
"""
import numpy as np
from scipy.constants import hbar, epsilon_0, c
from scipy.optimize import brentq
from scipy.special import erf

identity = np.eye(3)


def gauss_nodes(low, high, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return 0.5 * (high - low) * x + 0.5 * (high + low), 0.5 * (high - low) * w


# Directions on the unit sphere, with two explicit polarization vectors each
mu_nodes, mu_weights = gauss_nodes(-1.0, 1.0, 48)
phi_nodes = 2 * np.pi * np.arange(64) / 64
mu, phi = [g.ravel() for g in np.meshgrid(mu_nodes, phi_nodes, indexing="ij")]
solid_angle = np.repeat(mu_weights, 64) * 2 * np.pi / 64
sin_theta = np.sqrt(1 - mu**2)
directions = np.stack([sin_theta * np.cos(phi), sin_theta * np.sin(phi), mu], 1)
pol_1 = np.stack([mu * np.cos(phi), mu * np.sin(phi), -sin_theta], 1)
pol_2 = np.stack([-np.sin(phi), np.cos(phi), 0 * phi], 1)
pol_sum = (np.einsum("mi,mj->mij", pol_1, pol_1)
           + np.einsum("mi,mj->mij", pol_2, pol_2))
dyad = np.einsum("mi,mj->mij", directions, directions)
k_nodes, k_weights = gauss_nodes(0.0, 9.0, 80)


def smeared_from_modes(R):
    """Definition: integral over k and polarizations, Gaussian cutoff."""
    phase = np.cos(np.outer(k_nodes, directions @ R))
    radial = (k_weights * k_nodes**2 * np.exp(-k_nodes**2 / 2)) @ phase
    return np.einsum("m,mij->ij", radial * solid_angle, pol_sum) / (2 * np.pi)**3


def gaussian(R):
    return np.exp(-np.dot(R, R) / 2) / (2 * np.pi)**1.5


def smeared_from_position(R):
    """Contact part and dipole part of the claimed position-space formula."""
    r, w = gauss_nodes(0.0, 12.0, 100)
    points = r[:, None, None] * directions[None, :, :] - R
    f = np.exp(-np.sum(points**2, axis=2) / 2) / (2 * np.pi)**1.5
    kernel = (3 * dyad - identity).reshape(-1, 9) / (4 * np.pi)
    shells = (f * solid_angle) @ kernel          # angles first: ball exclusion
    dipole = ((w / r) @ shells).reshape(3, 3)
    return (2 / 3) * gaussian(R) * identity, dipole


def enclosed(distance):
    x = distance / np.sqrt(2)
    return erf(x) - 2 / np.sqrt(np.pi) * x * np.exp(-x**2)


def smeared_closed(R):
    distance = np.linalg.norm(R)
    nn = np.outer(R, R) / distance**2
    return ((identity - nn) * gaussian(R)
            + (3 * nn - identity) * enclosed(distance) / (4 * np.pi * distance**3))


# Ladder-operator commutator against the sum over real canonical modes.
# Units hbar = eps0 = c = V = 1; wavevectors +k and -k, complex polarizations.
levels = 3
lower = np.diag(np.sqrt(np.arange(1, levels)), 1)
wavevector = np.array([1.0, 2.0, 2.0])
omega = np.linalg.norm(wavevector)
e1 = np.array([2.0, 1.0, -2.0]) / 3
e2 = np.cross(wavevector / omega, e1)
modes = [(sign * wavevector, (e1 + 1j * h * e2) / np.sqrt(2))
         for sign in (1, -1) for h in (1, -1)]
ladder = []
for position in range(4):
    op = np.eye(1)
    for slot in range(4):
        op = np.kron(op, lower if slot == position else np.eye(levels))
    ladder.append(op)


def field_matrices(x):
    A, E = [], []
    for i in range(3):
        A_i, E_i = 0, 0
        for (k, e), op in zip(modes, ladder):
            term = op * e[i] * np.exp(1j * k @ x)
            A_i = A_i + (term + term.conj().T) / np.sqrt(2 * omega)
            E_i = E_i + 1j * np.sqrt(omega / 2) * (term - term.conj().T)
        A.append(A_i)
        E.append(E_i)
    return A, E


x_A, x_E = np.array([0.3, -0.2, 0.5]), np.array([-0.1, 0.4, 0.2])
A_ops, E_ops = field_matrices(x_A)[0], field_matrices(x_E)[1]
occupations = np.array(list(np.ndindex(*(levels,) * 4)))
safe = np.where(occupations.max(axis=1) < levels - 1)[0]  # below truncation
canonical_sum = sum(2 * trig(wavevector @ x_A) * trig(wavevector @ x_E)
                    * np.outer(e, e) for e in (e1, e2) for trig in (np.cos, np.sin))
ladder_error = 0.0
for i in range(3):
    for j in range(3):
        commutator = A_ops[i] @ E_ops[j] - E_ops[j] @ A_ops[i]
        block = commutator[np.ix_(safe, safe)]
        target = -1j * canonical_sum[i, j] * np.eye(len(safe))
        ladder_error = max(ladder_error, np.abs(block - target).max())
assert ladder_error < 1e-12

# Polarization completeness, on every direction of the grid
assert np.abs(pol_sum - (identity - dyad)).max() < 1e-13

# Claimed position-space formula and closed form against the mode integral
R_test = np.array([0.9, -0.5, 0.7])
D_modes = smeared_from_modes(R_test)
contact, dipole = smeared_from_position(R_test)
assert np.abs(D_modes - contact - dipole).max() < 1e-10
assert np.abs(D_modes - smeared_closed(R_test)).max() < 1e-10

# Fourier transform of 1/k^2, smeared: erf(R/sqrt 2)/(4 pi R)
R_length = np.linalg.norm(R_test)
coulomb_k = np.sum(k_weights * np.exp(-k_nodes**2 / 2)
                   * np.sin(k_nodes * R_length) / (k_nodes * R_length)) / (2 * np.pi**2)
assert abs(coulomb_k - erf(R_length / np.sqrt(2)) / (4 * np.pi * R_length)) < 1e-11


# Periodic box without uniform modes: the error must fall as 1/volume
def smeared_in_box(R, side):
    top = int(np.ceil(7.5 * side / (2 * np.pi)))
    axis = 2 * np.pi / side * np.arange(-top, top + 1)
    k = np.stack(np.meshgrid(axis, axis, axis, indexing="ij"), -1).reshape(-1, 3)
    k2 = np.sum(k**2, axis=1)
    k, k2 = k[k2 > 0], k2[k2 > 0]
    w = np.exp(-k2 / 2) * np.cos(k @ R) / side**3
    return identity * w.sum() - (k * (w / k2)[:, None]).T @ k


box_sides = (16.0, 32.0)
box_errors = [np.abs(smeared_in_box(R_test, L) - D_modes).max() for L in box_sides]
assert 7 < box_errors[0] / box_errors[1] < 9

# Excluded spheroid, polar/equatorial axis = 1/2: two roads to the zz coefficient
log_rho = -0.5 * np.log(1 + 3 * mu_nodes**2)
slope = -3 * mu_nodes / (1 + 3 * mu_nodes**2)
contact_log = 2 / 3 + 0.5 * np.sum(mu_weights * (3 * mu_nodes**2 - 1) * log_rho)
contact_surface = 1 - 0.5 * np.sum(
    mu_weights * mu_nodes * (mu_nodes - (1 - mu_nodes**2) * slope))
assert abs(contact_log - contact_surface) < 1e-10
assert abs(contact_log - 2 / 3) > 0.1

# Zero divergence, and a curl that is local (finite differences)
h = 1e-3
gradient = np.array([(smeared_closed(R_test + h * u) - smeared_closed(R_test - h * u))
                     / (2 * h) for u in identity])
epsilon = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    epsilon[i, j, k], epsilon[i, k, j] = 1, -1
divergence = np.einsum("iij->j", gradient)
curl = np.einsum("ikl,klj->ij", epsilon, gradient)
local_curl = np.einsum("ikj,k->ij", epsilon, -R_test * gaussian(R_test))
assert np.abs(divergence).max() < 1e-6
assert np.abs(curl - local_curl).max() < 1e-6

# Worked example: two Gaussian averages, centres separated along z
a = 100e-9
s = np.sqrt(2) * a
per_um3 = 1e-18 / s**3
scale = hbar / epsilon_0 / s**3
D_zero = smeared_from_modes(np.zeros(3))
assert np.abs(D_zero - (2 / 3) * gaussian(np.zeros(3)) * identity).max() < 1e-11
rows = [(0.0, D_zero[2, 2], D_zero[0, 0])]
for distance in (100e-9, 200e-9, 400e-9, 800e-9):
    R = np.array([0.0, 0.0, distance / s])
    D = smeared_closed(R)
    assert np.abs(D - smeared_from_modes(R)).max() < 1e-9
    rows.append((distance, D[2, 2], D[0, 0]))
far_ratio = rows[-1][1] / (2 / (4 * np.pi * (rows[-1][0] / s)**3))
assert abs(far_ratio - 1) < 1e-4

zero_crossing = brentq(lambda R: smeared_closed(np.array([0, 0, R]))[0, 0], 0.5, 5)
assert abs(smeared_from_modes(np.array([0, 0, zero_crossing]))[0, 0]) < 1e-10


# Vacuum spreads of the averaged fields from the mode integral; k in units 1/a
def vacuum_moment(power):
    radial = np.sum(k_weights * k_nodes**(2 + power) * np.exp(-k_nodes**2))
    return radial * np.sum(solid_angle * pol_sum[:, 0, 0]) / (2 * np.pi)**3


variance_A = hbar / (2 * epsilon_0 * c) * vacuum_moment(-1) / a**2
variance_E = hbar * c / (2 * epsilon_0) * vacuum_moment(1) / a**4
assert abs(variance_A * 12 * np.pi**2 * epsilon_0 * c * a**2 / hbar - 1) < 1e-10
assert abs(variance_E * 12 * np.pi**2 * epsilon_0 * a**4 / (hbar * c) - 1) < 1e-10
spread_product = np.sqrt(variance_A * variance_E)
bound = 0.5 * scale * D_zero[0, 0]
assert spread_product > bound
assert abs(spread_product / bound - 2 / np.sqrt(np.pi)) < 1e-9

print("Tests, lengths in units of s, D in s^-3")
print(f"ladder vs canonical modes, largest error: {ladder_error:.1e}")
print("test separation R/s:", *[f"{v:.1f}" for v in R_test])
for name, i, j in (("xx", 0, 0), ("xy", 0, 1), ("zz", 2, 2)):
    print(f"D_{name}: mode integral {D_modes[i, j]:.8f}")
    print(f"   contact {contact[i, j]:.8f}, dipole {dipole[i, j]:.8f}")
    print(f"   contact + dipole {contact[i, j] + dipole[i, j]:.8f}")
for L, error in zip(box_sides, box_errors):
    print(f"box side {L:.0f} s: largest error {error:.3e} s^-3")
print(f"ratio of box errors: {box_errors[0] / box_errors[1]:.3f}")
print(f"zz contact coefficient, spheroid 1/2: {contact_log:.6f}")
print(f"largest divergence of D: {np.abs(divergence).max():.1e} s^-4")
print(f"largest curl mismatch: {np.abs(curl - local_curl).max():.1e} s^-4")
print("Worked example")
print(f"width of each average a = {a * 1e9:.1f} nm")
print(f"combined width s = {s * 1e9:.3f} nm")
print(f"hbar/eps0 = {hbar / epsilon_0:.6e} V^2 s m")
print(f"G(0) = {gaussian(np.zeros(3)) * per_um3:.4f} um^-3")
print("R (nm), D along R (um^-3), D across R (um^-3)")
for distance, along, across in rows:
    print(f"{distance * 1e9:5.0f} {along * per_um3:12.5f} {across * per_um3:12.5f}")
print("R (nm), (hbar/eps0) D along, across (V^2 s/m^2)")
for distance, along, across in rows:
    print(f"{distance * 1e9:5.0f} {along * scale:13.4e} {across * scale:13.4e}")
print(f"D along / point dipole at 800 nm: {far_ratio:.7f}")
print(f"D across changes sign at R/s = {zero_crossing:.5f}")
print(f"   that is R = {zero_crossing * s * 1e9:.2f} nm")
print(f"vacuum spread of A: {np.sqrt(variance_A):.4e} V s/m")
print(f"vacuum spread of E: {np.sqrt(variance_E):.4e} V/m")
print(f"product of spreads: {spread_product:.4e} V^2 s/m^2")
print(f"uncertainty bound: {bound:.4e} V^2 s/m^2")
print(f"product / bound: {spread_product / bound:.6f}")
print("OK")
```

Output:

```
Tests, lengths in units of s, D in s^-3
ladder vs canonical modes, largest error: 4.4e-16
test separation R/s: 0.9 -0.5 0.7
D_xx: mode integral 0.02167316
   contact 0.01950117, dipole 0.00217199
   contact + dipole 0.02167316
D_xy: mode integral -0.00333203
   contact 0.00000000, dipole -0.00333203
   contact + dipole -0.00333203
D_zz: mode integral 0.01930372
   contact 0.01950117, dipole -0.00019745
   contact + dipole 0.01930372
box side 16 s: largest error 1.639e-04 s^-3
box side 32 s: largest error 2.038e-05 s^-3
ratio of box errors: 8.041
zz contact coefficient, spheroid 1/2: 0.472800
largest divergence of D: 9.2e-10 s^-4
largest curl mismatch: 9.6e-09 s^-4
Worked example
width of each average a = 100.0 nm
combined width s = 141.421 nm
hbar/eps0 = 1.191043e-23 V^2 s m
G(0) = 22.4484 um^-3
R (nm), D along R (um^-3), D across R (um^-3)
    0     14.96559     14.96559
  100     12.90883     11.02841
  200      8.50670      4.00495
  400      2.37237     -0.77503
  800      0.31085     -0.15542
R (nm), (hbar/eps0) D along, across (V^2 s/m^2)
    0    1.7825e-04    1.7825e-04
  100    1.5375e-04    1.3135e-04
  200    1.0132e-04    4.7701e-05
  400    2.8256e-05   -9.2309e-06
  800    3.7023e-06   -1.8511e-06
D along / point dipole at 800 nm: 0.9999995
D across changes sign at R/s = 2.13719
   that is R = 302.24 nm
vacuum spread of A: 1.8315e-10 V s/m
vacuum spread of E: 5.4908e+05 V/m
product of spreads: 1.0056e-04 V^2 s/m^2
uncertainty bound: 8.9123e-05 V^2 s/m^2
product / bound: 1.128379
OK
```
